# Capture number of a point absorber in one screened dimension, part 2

The problem is how strongly a fixed absorber removes diffusing adatoms, and which adatom density its capture number multiplies. On a line with coordinate $x$, $n$ is the adatom density per unit length, $F$ the deposition rate per unit length and time, $D$ the diffusion coefficient, $\tau$ the adatom lifetime against loss, and $z$ the screening length, with $z^2=D\tau$. Primes denote derivatives with respect to $x$. Any consistent units may be used. The steady balance is

$$
D\frac{d^2n}{dx^2}-\frac{n}{\tau}+F=0 .
$$

The density far from the absorber is

$$
n_\infty=\frac{Fz^2}{D}=F\tau .
$$

The capture number $\sigma$, an inverse length, is defined through the steady capture rate $R$:

$$
R=\sigma D n_\infty .
$$

A perfect absorber at $x=0$ keeps every atom that reaches it, so $n(0)=0$. If it is isolated and fed from both sides,

$$
\sigma=\frac{2}{z},\qquad R=2Fz ,
$$

and $2z$ is the width of its capture zone.

On a lattice of spacing $a$, atoms hop at the rate $h$ in each direction, with $D=ha^2$. The mean number of atoms on site $j$ is $\nu_j$, which corresponds to $an$, and the absorber is at site zero. Direct hits on it arrive at the rate $Fa$. Including them,

$$
\sigma=\frac2z\sqrt{1+\frac{a^2}{4z^2}} .
$$

Numerical tests solve the balance equations on a chain of such sites.

If the calculation carries the mean density $\bar n$ of a region, the capture number that multiplies it is $\bar\sigma=R/(D\bar n)$. For identical perfect absorbers at spacing $L$ in a medium with uniform loss, with $T=\tanh(L/2z)$,

$$
R=\frac{2Dn_\infty}{z}T,\qquad \sigma=\frac2zT ,
$$

$$
\bar\sigma=\frac{2}{z}\,\frac{T}{1-(2z/L)T}.
$$

Here $n_\infty$ is the density that the medium would have without absorbers.

### When the medium consists of other absorbers

In a mean-field theory of growth, screening can also be attributed to the other islands. Suppose that there is no desorption and that absorbers of density $N$ per unit length are the only sinks. The closure replaces them by a uniform loss rate $D/z^2=\sigma DN$ and takes the far density of this medium to be the mean density. With $\sigma=2/z$ this gives $1/z^2=2N/z$, hence

$$
z=\frac1{2N},\qquad \sigma=4N .
$$

The actual problem can be solved gap by gap. In a gap of length $L$ the balance is $Dn''=-F$ with $n=0$ at both ends, so

$$
n=\frac{F}{2D}x(L-x),\qquad \int_0^Ln\,dx=\frac{F}{2D}\left(\frac{L^3}{2}-\frac{L^3}{3}\right)=\frac{FL^3}{12D}.
$$

Let angle brackets denote the average over gaps. The mean density is the average number of atoms in a gap divided by the average length:

$$
\bar n=\frac{F\langle L^3\rangle}{12D\langle L\rangle}.
$$

All deposited atoms are captured, so an absorber receives $F\langle L\rangle$ on average. With $N=1/\langle L\rangle$,

$$
\bar\sigma=\frac{F\langle L\rangle}{D\bar n}=\frac{12\langle L\rangle^2}{\langle L^3\rangle},\qquad
\frac{\bar\sigma}{N}=\frac{12\langle L\rangle^3}{\langle L^3\rangle}.
$$

Equal gaps give $\bar\sigma=12N$. Absorbers at random positions have exponentially distributed gaps, for which $\langle L^3\rangle=6\langle L\rangle^3$, and therefore $\bar\sigma=2N$. The closure value $4N$ lies between the two and agrees with neither.

Numerical solutions give $\bar\sigma/N=12.005$ for gaps of 51 spacings and 2.020 for random absorbers with a mean gap of about 50 spacings on two million sites. The excess of the first number over 12 is a lattice effect. For a gap of $m$ spacings, $\sum_{j=1}^{m-1}j(m-j)=m(m^2-1)/6$ replaces the integral value $m^3/6$. This multiplies 12 by $m^2/(m^2-1)$, which gives 12.005 for $m=51$. For random absorbers that occupy each site with probability $1/50$, the same lattice sum gives the expected value $2/(1-1/50)=2.041$. Samples of this size scatter about it by roughly 0.03, so only the first two digits of 2.020 are significant.

The closure fails even for equal gaps: there the density returns to zero at the next absorber, whereas in the uniform medium it rises to a constant. The third moment shows a further omission. The true ratio depends on how the gap lengths are distributed, but the closure contains only $N$. Wide gaps hold a large share of the adatoms and raise $\bar n$, and an atom in a wide gap cannot pass an absorber to reach another gap. An absorber between gaps $L_1$ and $L_2$ collects $F(L_1+L_2)/2$, which is set by its own capture zone. A uniform medium assigns the same rate to every absorber. Thus $2/z$ is a result for a medium with uniform loss, and in one dimension it becomes an uncontrolled estimate when the loss is due to other impenetrable absorbers.

### An absorber that is slow to accept atoms

Let the rate of the last hop into the absorber be $ph$ instead of $h$, with $p<1$. Close to the absorber, at distances much smaller than $z$, the current $j$ towards it from one side is nearly constant. The last hop carries $j=ph\nu_1$, and the hop before it carries $j=h(\nu_2-\nu_1)$. Extended linearly to site zero, the occupation does not vanish but equals

$$
\nu_0=\nu_1-\frac jh=\frac jh\left(\frac1p-1\right).
$$

With $\nu_0=an(0)$, $h=D/a^2$ and $j=Dn'(0)$, this becomes a boundary condition:

$$
n(0)=\ell\,n'(0),\qquad \ell=a\left(\frac1p-1\right).
$$

Insert $n=n_\infty(1-Ae^{-x/z})$. The condition reads $1-A=\ell A/z$, so $A=z/(z+\ell)$. The two slopes give $R=2Dn_\infty A/z$, and

$$
\sigma=\frac{2}{z+\ell}.
$$

For $p=1$ the length $\ell$ vanishes and $2/z$ returns. The formula holds for $a\ll z$, as long as the capture rate stays much larger than the rate $Fa$ of direct hits. With the entry barrier used below and $z=200a$, the solved chain agrees with it to within $2\times10^{-4}$.

### A decorated step as a point absorber

Consider a long straight step on a crystal surface. If nothing varies along the step, the two-dimensional diffusion equation reduces to the one-dimensional one in the coordinate perpendicular to it. The step is then a point absorber. The density $n$ and the flux $F$ are now per unit area, and $R$ is per unit length of step. The capture number is still an inverse length.

The parameters are rough typical values for gold on NaCl(001), a system in which many adatoms desorb before they are captured and in which steps are decorated by gold nuclei. The desorption energy is $E_a=0.70$ eV, the diffusion barrier $E_d=0.30$ eV, the site spacing $a=0.40$ nm and the attempt rate $\nu=10^{12}$ s$^{-1}$ for both processes. The temperature is 500 K, with $kT=0.04309$ eV, and the flux is $10^{13}$ cm$^{-2}$ s$^{-1}$.

On a square lattice a quarter of all hops go in each direction, so $D=(a^2\nu/4)e^{-E_d/kT}$. With $\tau=\nu^{-1}e^{E_a/kT}$ the attempt rate cancels in $z=\sqrt{D\tau}$:

$$
z=\frac a2\exp\frac{E_a-E_d}{2kT}=0.20\ \text{nm}\times\exp\frac{0.40}{0.08617}=20.75\ \text{nm}.
$$

This is 207.5 Å. The digits are kept for the comparisons below; they exceed the accuracy of the rough inputs. The capture number is

$$
\sigma=\frac{2}{20.75\ \text{nm}}=0.0964\ \text{nm}^{-1}=0.00964\ \text{Å}^{-1}.
$$

The lifetime is $1.137\times10^{-5}$ s, so the far density is $F\tau=1.137\times10^{8}$ cm$^{-2}$. The flux equals 0.1 nm$^{-2}$ s$^{-1}$, and the capture zone is 41.49 nm wide. Each nanometre of step therefore collects $0.1\times41.49\approx4.1$ atoms per second.

### Which density, and which corrections

Suppose that parallel steps are 200 nm apart. Then $\tanh(L/2z)=0.99987$, and the neighbours hardly affect the capture rate. The mean density is nevertheless lower than $n_\infty$, and the capture number that multiplies it is $\bar\sigma=0.1216$ nm$^{-1}$, larger than $2/z$ by 26%. Entering $2/z$ together with the mean density would underestimate the capture rate by about a fifth. The lattice correction is $5\times10^{-5}$ of $\sigma$ and can be ignored.

An additional barrier of 0.05 eV for the last hop gives $p=e^{-0.05/kT}$ and $\ell=0.877$ nm. The capture number falls to 0.0925 nm$^{-1}$, by 4%.

A decorated step is in fact a row of nuclei. Let their radius be $R_0$ and their spacing $s$, with $R_0\ll s\ll z$, and let atoms be captured at the nuclei and not between them. Near the row, deposition and loss are negligible, and $n$ obeys Laplace's equation. A solution with period $s$ along the step coordinate $y$ is

$$
\Phi=\ln\left|2\sin\frac{\pi(y+ix)}{s}\right| ,
$$

since the logarithm of the modulus of an analytic function is harmonic. At a small distance $r$ from a nucleus, $\Phi\approx\ln(2\pi r/s)$. For $|x|\gg s$ one of the two exponentials in the sine dominates and $\Phi\approx\pi|x|/s$. The combination $n\propto\Phi-\ln(2\pi R_0/s)$ vanishes at $r=R_0$. Far from the row it is proportional to

$$
|x|+\ell_s,\qquad \ell_s=\frac s\pi\ln\frac{s}{2\pi R_0}.
$$

This is the boundary condition of the slow absorber with $\ell$ replaced by $\ell_s$, so $\sigma\approx2/(z+\ell_s)$. For $R_0=1$ nm and $s=10$ nm, $\ell_s=1.479$ nm and $\sigma=0.0900$ nm$^{-1}$, 7% below $2/z$.

This can be compared with a sum that keeps the loss everywhere. Write $n=n_\infty[1-c\sum_mK_0(r_m/z)]$, where $r_m$ is the distance to nucleus $m$ and $K_0$ is the modified Bessel function that decays at large distance. Since $K_0$ behaves as $-\ln r$ near its centre, each nucleus receives $2\pi cDn_\infty$, and $\sigma=2\pi c/s$. The condition $n=0$ at a nucleus fixes $c$. The sum also gives 0.0900 nm$^{-1}$. Both calculations treat the nuclei as small discs, so their agreement does not test that step. With $n=0$ imposed on the whole circumference of discs of 1 nm radius, the capture number is 0.0892 nm$^{-1}$ through the edges and 0.0899 nm$^{-1}$ when atoms landing on the discs are counted.

A nucleus receives $4.4\times10^{-4}$ atoms during one adatom lifetime. It hardly grows while the adatom density adjusts, which supports the steady treatment.

### Other sinks on the terrace

Islands on the terrace also remove adatoms. Around a disc of radius $R_0$ the screened radial equation has the solution $n=n_\infty[1-K_0(r/z)/K_0(R_0/z)]$. Because $K_0'=-K_1$, the inflow through the circumference $2\pi R_0$ gives the dimensionless capture number

$$
\sigma_2=2\pi\frac{R_0}{z}\frac{K_1(R_0/z)}{K_0(R_0/z)} .
$$

It equals 1.986 for $R_0=1$ nm and $z=20.75$ nm. A numerical solution of the radial equation agrees to within $10^{-3}$. In a mean-field estimate the sink rates add:

$$
\frac1{z^2}=\frac1{D\tau}+\sigma_2N_2 .
$$

With $N_2=10^{10}$ islands per cm$^2$, the self-consistent length is 19.90 nm and $\sigma$ rises by 4% to 0.1005 nm$^{-1}$. The capture rate $2Fz$ nevertheless falls by 4%, because the far density drops as $z^2$. These figures assume islands spread uniformly up to the step. Islands formed from pairs are scarcer near the step, where the adatom density is depleted. If their local density follows $n^2$ and has the same far value, the capture rate falls by about 2% and $\sigma$ rises by about 6%. At ten times this island density, with $\sigma_2$ held fixed, the islands would remove adatoms at nearly the same rate as desorption. The desorption value of $z$ would then no longer serve.

Pairing of adatoms removes two atoms per event. Estimated with $\sigma_2$ for a disc of radius $a$, its rate relative to desorption is $2\sigma_2z^2n_\infty=1.5\times10^{-3}$. As a direct loss this is small. If every pair survives as a stable nucleus, however, about $7.5\times10^{9}$ islands per cm$^2$ form each second at first, and the density $N_2=10^{10}$ per cm$^2$ is reached in between one and two seconds. The desorption value of $z$ then describes only the early stage of deposition. Re-emission from the decorated step can be estimated as follows. Moving an atom from bulk gold to the terrace costs the cohesive energy $E_c$ less the desorption energy $E_a$, so gold sustains an adatom density of about $a^{-2}e^{-(E_c-E_a)/kT}$. With the rough value $E_c=3.8$ eV this is of the order of $10^{-25}$ of $n_\infty$. The estimate leaves out vibrational entropy and other prefactors, which can change it by several powers of ten. Even a factor of $10^4$ would leave re-emission from bulk-like gold negligible. Very small nuclei bind their atoms less strongly than bulk gold. In this estimate, however, the cost per atom would have to fall from 3.1 eV to about 0.87 eV, or to about 1.3 eV if the prefactor were $10^4$ times larger, before re-emission sustained one percent of $n_\infty$.

### What limits the number in practice

For the values chosen above, an error of 0.05 eV in the desorption energy matters more than any of these corrections. Islands that keep accumulating can come to matter as much: in the estimate above, with every pair surviving and the radius held at 1 nm, this takes a time of the order of 100 s. With the other inputs fixed, a change of the desorption energy by $-0.05$ or $+0.05$ eV moves $z$ to 11.61 or 37.06 nm, a factor of 1.8 either way. With the energies fixed, $z$ is 34.75 nm at 450 K and 13.60 nm at 550 K. If the desorption energy is uncertain by 0.05 eV, the capture number at 500 K is therefore about 0.1 nm$^{-1}$, within a factor of two.

On a real NaCl surface desorption need not be the main loss. Terrace islands accumulate during deposition and shorten $z$ in the way estimated above. A point defect does the same if it holds its atoms permanently and grows into an island. If it releases every atom back to the terrace, it removes none in the steady state. For islands of 1 nm radius the change is 4% at $10^{10}$ per cm$^2$, and it is much more at higher densities. For a straight, densely decorated step with desorption as the main loss, a rate equation can use $2/z$ with the far density. If it carries the mean terrace density, it should use $\bar\sigma=R/(D\bar n)$. The formula given for $\bar\sigma$ holds for equally spaced perfect steps, and the gaps between nuclei lower it somewhat. The numerical output lists the values behind these estimates.

## Computed values

```
TESTS OF THE RESULT (dimensionless)
sigma*z, isolated absorber, z = 200 sites: 2.00001
sigma*z, coarse lattice, z = 2 sites: 2.06155
sigma/N, equal gaps, mean density: 12.005
sigma/N, random positions, mean density: 2.020
sigma/N, mean-field closure: 4.000
EXAMPLE INPUTS (rough typical values)
temperature: 500 K; kT: 0.04309 eV
desorption energy: 0.70 eV; barrier: 0.30 eV
site spacing: 0.40 nm; attempt rate: 1e+12 1/s
deposition flux: 1e+13 1/(cm^2 s)
EXAMPLE RESULTS
diffusion coefficient: 3.786e-07 cm^2/s
adatom lifetime: 1.137e-05 s
screening length z: 20.75 nm = 207.5 angstrom
capture number 2/z: 0.0964 1/nm = 0.00964 1/angstrom
capture-zone width 2z: 41.49 nm
far adatom density: 1.137e+08 1/cm^2
capture rate per step length: 4.149 1/(nm s)
NEGLECTED EFFECTS
step spacing: 200 nm; factor tanh(L/2z): 0.99987
sigma referred to mean density: 0.1216 1/nm
relative lattice correction: 4.65e-05
entry barrier: 0.05 eV; entry length: 0.877 nm
sigma with entry barrier: 0.0925 1/nm
nuclei on step: radius 1.0 nm, spacing 10.0 nm
added length for row of nuclei: 1.479 nm
sigma of row, explicit sum: 0.0900 1/nm
sigma of row, formula: 0.0900 1/nm
arrivals per nucleus in one lifetime: 4.40e-04
terrace islands: 1e+10 1/cm^2, radius 1.0 nm
disc capture number at z: 1.986
z with terrace islands: 19.90 nm
sigma with terrace islands: 0.1005 1/nm
pairing loss / desorption loss: 1.51e-03
gold cohesive energy (rough): 3.8 eV
re-emitted density / far density: 3.1e-25
z at 450 K: 34.75 nm
z at 550 K: 13.60 nm
z if desorption energy shifts by -0.05 eV: 11.61 nm
z if desorption energy shifts by +0.05 eV: 37.06 nm
```
